# Does a GeO2 interlayer survive under titanium? A free-energy exercise

## The problem

A contact to n-type germanium is made by depositing 1.0 nm of GeO$_2$ on the semiconductor and 10 nm of titanium on top. The thin insulator is meant to separate the metal from the germanium. Use the following rough standard formation free energies, per mole of formula unit at 298.15 K:

- GeO$_2$: $-500$ kJ/mol
- TiO$_2$: $-890$ kJ/mol
- TiO: $-500$ kJ/mol
- NiO: $-210$ kJ/mol

Rough standard entropies, in J/(mol K), are 31 for Ti, 31 for Ge, 55 for GeO$_2$ and 50 for TiO$_2$. Rough densities, in g/cm$^3$, are 4.5, 5.3, 3.6 and 4.2 in the same order.

(a) Is GeO$_2$ stable against titanium at 300 K?

(b) How much titanium would be needed to consume the interlayer, and is TiO$_2$ the final oxide in this contact?

(c) What do the answers say, and not say, about whether the deposited insulator is still there?

## A tempting solution

"The formation free energy of GeO$_2$ is $-500$ kJ/mol. To take the oxide apart,

$$
\mathrm{GeO_2 \to Ge + O_2},
$$

one must therefore supply $+500$ kJ/mol. At 300 K the thermal scale is $RT=2.494$ kJ/mol, some 200 times smaller. The equilibrium constant of the decomposition is

$$
e^{-500/2.494}\approx 10^{-87}.
$$

The oxide cannot decompose at room temperature, and the interlayer is safe whatever metal lies on it."

## Where it fails

The arithmetic is right, and so is the conclusion for GeO$_2$ standing alone. The fault lies in the words "whatever metal". The reaction considered ends with free oxygen gas at 1 bar. In the contact no oxygen has to become a gas: it can pass from germanium to titanium. The 500 kJ/mol spent on removing oxygen from germanium is then set against what is gained when titanium binds it. The tempting solution counts the cost and leaves out the gain.

A separate caution concerns time, on which the tempting solution is silent. A free-energy difference between two states fixes which state is favoured. The time needed to pass between them depends on the barrier along the way, which is a separate quantity.

## Right solution, part (a): the exchange reaction

A standard formation free energy $\Delta_fG$ belongs to the reaction that makes one mole of a compound from its elements in their standard states. For the two oxides,

$$
\mathrm{Ti + O_2 \to TiO_2},\qquad \Delta_fG(\mathrm{TiO_2})=G_{\mathrm{TiO_2}}-G_{\mathrm{Ti}}-G_{\mathrm{O_2}},
$$

$$
\mathrm{Ge + O_2 \to GeO_2},\qquad \Delta_fG(\mathrm{GeO_2})=G_{\mathrm{GeO_2}}-G_{\mathrm{Ge}}-G_{\mathrm{O_2}},
$$

where $G_X$ is the molar free energy of the pure substance $X$. Each reaction uses one O$_2$ molecule, so no multiplying factor is needed before they are subtracted. Taking the second from the first gives

$$
\mathrm{Ti + GeO_2 \to TiO_2 + Ge},
$$

with the free-energy change

$$
\Delta_rG=G_{\mathrm{TiO_2}}+G_{\mathrm{Ge}}-G_{\mathrm{Ti}}-G_{\mathrm{GeO_2}}
=\Delta_fG(\mathrm{TiO_2})-\Delta_fG(\mathrm{GeO_2}).
$$

The term $G_{\mathrm{O_2}}$ has cancelled. This is the formal counterpart of the physical remark above: oxygen gas appears on neither side. The numbers give

$$
\Delta_rG=-890-(-500)=-390\ \text{kJ/mol},
$$

or $-4.0$ eV per GeO$_2$ unit. The sign is negative, so the free energy falls when titanium takes the oxygen.

**From 298.15 K to 300 K.** The data refer to $T_0=298.15$ K. At fixed pressure $d(\Delta_rG)/dT=-\Delta_rS$, and the reaction entropy itself changes as $d(\Delta_rS)/dT=\Delta C_p/T$, with $\Delta C_p$ the heat capacity of the products minus that of the reactants. If $\Delta C_p$ is constant,

$$
\Delta_rS(T)=\Delta_rS(T_0)+\Delta C_p\ln\frac{T}{T_0}.
$$

Integrating $-\Delta_rS$ from $T_0$ to $T$, and using $\int_{T_0}^{T}\ln(T'/T_0)\,dT'=T\ln(T/T_0)-(T-T_0)$, one finds

$$
\Delta_rG(T)=\Delta_rG(T_0)-\Delta_rS(T_0)\,(T-T_0)+\Delta C_p\left[(T-T_0)-T\ln\frac{T}{T_0}\right].
$$

The entropy of reaction is $50+31-31-55=-5$ J/(mol K). It is small because all four substances are solids. The second term at 300 K is $+5\times1.85\approx 9$ J/mol, or 0.009 kJ/mol, far below the rounding of the data. At an anneal temperature of 700 K it is $+2.0$ kJ/mol. An assumed $\Delta C_p$ of $+10$ J/(mol K) would add $-2.0$ kJ/mol there, and the opposite sign of $\Delta C_p$ would add $+2.0$. With a heat-capacity change of this size, the driving force of the exchange hardly changes between 300 and 700 K. The main effect of heating on this reaction is then on its rate, which part (c) takes up.

**How far does the reaction go?** Let $\xi$ be the number of moles of GeO$_2$ reduced. Pure solids do not dilute one another, so their molar free energies stay fixed as the amounts change, and the total is

$$
G(\xi)=(n_{\mathrm{Ti}}-\xi)G_{\mathrm{Ti}}+(n_{\mathrm{GeO_2}}-\xi)G_{\mathrm{GeO_2}}+\xi\,(G_{\mathrm{TiO_2}}+G_{\mathrm{Ge}})
=G(0)+\xi\,\Delta_rG .
$$

This is a straight line with a negative slope. Its minimum lies at the largest $\xi$ that the supplies allow,

$$
\xi_{\max}=\min(n_{\mathrm{Ti}},\,n_{\mathrm{GeO_2}}).
$$

There is no balance point at partial conversion, unlike in a gas or a solution, where mixing entropy bends the line. A numerical minimization of the total free energy over Ti, Ge, O$_2$, GeO$_2$ and TiO$_2$, with only the number of atoms of each element held fixed, agrees: starting from 1 mol of GeO$_2$ with 0.4, 1.0 and 2.5 mol of Ti, it leaves 0.6, 0 and 0 mol of GeO$_2$.

**The same result as a contest for oxygen.** Let an element and its oxide be in equilibrium with oxygen at pressure $p$. The chemical potential of the gas is $G_{\mathrm{O_2}}+RT\ln(p/p_0)$ with $p_0=1$ bar. Setting the free energy of the oxide equal to that of its parts, for germanium,

$$
G_{\mathrm{GeO_2}}=G_{\mathrm{Ge}}+G_{\mathrm{O_2}}+RT\ln\frac{p}{p_0}
\quad\Longrightarrow\quad
\ln\frac{p}{p_0}=\frac{\Delta_fG(\mathrm{GeO_2})}{RT}.
$$

At 300 K this gives $p\approx10^{-87}$ bar for Ge/GeO$_2$, the very number that reassured the tempting solution. For Ti/TiO$_2$ the same formula gives $10^{-155}$ bar. No gauge could read such pressures; they are a way of stating chemical potentials. Their meaning is comparative. Titanium in equilibrium with TiO$_2$ would hold oxygen at a level 68 powers of ten below the one that GeO$_2$ needs in order to persist beside germanium. Part (b) shows that excess titanium goes on to form TiO, which puts the level lower still. The ratio of the two pressures is the equilibrium constant $K=e^{-\Delta_rG/RT}\approx10^{68}$.

The same constant tells how dilute titanium would have to be before it became harmless. If titanium is held in an alloy or compound with activity $a$, its molar free energy becomes $G_{\mathrm{Ti}}+RT\ln a$. Titanium is a reactant, so the reaction free energy becomes $\Delta_rG-RT\ln a$, which vanishes at $a=1/K\approx10^{-68}$. In energy terms, titanium would have to be bound by 390 kJ/mol more strongly than in its own metal.

**A metal for which the answer differs.** The criterion is useful only if it can also say no. For nickel the exchange is $\mathrm{2Ni+GeO_2\to2NiO+Ge}$, with

$$
\Delta_rG=2(-210)-(-500)=+80\ \text{kJ/mol}.
$$

The line $G(\xi)$ now rises, its minimum is at $\xi=0$, and the GeO$_2$ stays. This holds for the phases listed. Compounds of nickel with the freed germanium are excluded, and they would lower the free energy of the products. The margin of 80 kJ/mol is also much thinner than that for titanium, so the nickel verdict is less secure.

## Part (b): thickness and the final oxide

The reaction uses one mole of Ti per mole of GeO$_2$. A layer of thickness $d$ holds $d/V$ moles per unit area, where $V=M/\rho$ is the molar volume, $M$ the molar mass and $\rho$ the density. Equal moles of Ti and GeO$_2$ require

$$
\frac{d_{\mathrm{Ti}}}{V_{\mathrm{Ti}}}=\frac{d_{\mathrm{GeO_2}}}{V_{\mathrm{GeO_2}}}
\quad\Longrightarrow\quad
d_{\mathrm{Ti}}=d_{\mathrm{GeO_2}}\frac{V_{\mathrm{Ti}}}{V_{\mathrm{GeO_2}}}
=1.0\ \text{nm}\times\frac{10.6}{29.1}\approx0.37\ \text{nm}.
$$

The products follow in the same way from $V_{\mathrm{TiO_2}}=19.0$ and $V_{\mathrm{Ge}}=13.7$ cm$^3$/mol: 0.65 nm of TiO$_2$ and 0.47 nm of Ge. These are equivalent thicknesses of uniform layers at bulk density. Less than half a nanometre of titanium suffices, and the contact has 10 nm. Per mole of GeO$_2$ it holds

$$
r=\frac{10/10.6}{1.0/29.1}\approx27
$$

moles of titanium.

With so much titanium left over, one must ask whether TiO$_2$ is itself safe. Let TiO stand for the lower oxides of titanium. Then

$$
\mathrm{TiO_2+Ti\to2TiO},\qquad 2(-500)-(-890)=-110\ \text{kJ/mol}.
$$

Pure titanium and TiO$_2$ therefore do not coexist at equilibrium. In the other direction, TiO beside GeO$_2$ would take up more oxygen:

$$
\mathrm{TiO+\tfrac12GeO_2\to TiO_2+\tfrac12Ge},\qquad -890-\left[-500+\tfrac12(-500)\right]=-140\ \text{kJ/mol}.
$$

Part (a) already excludes the pair Ti and GeO$_2$. Free O$_2$ is excluded too, since the oxygen present cannot fully oxidize both titanium and germanium, and whatever is left unoxidized would absorb it. These exclusions fix the final state for 1 mol of GeO$_2$ and $r$ mol of Ti.

- For $r<1$, GeO$_2$ remains, so neither Ti nor TiO can. All titanium is in TiO$_2$: $r$ mol of it, with $1-r$ mol of GeO$_2$ left.
- For $1\le r\le2$, GeO$_2$ is gone and the titanium is shared between $x$ mol of TiO$_2$ and $y$ mol of TiO. Titanium atoms give $x+y=r$ and oxygen atoms give $2x+y=2$. Subtracting, $x=2-r$, and then $y=2r-2$. Intermediate oxides such as Ti$_2$O$_3$, which are not in the list, would change the products in this range.
- For $r>2$, there are 2 mol of TiO and $r-2$ mol of unreacted Ti.

The reaction to TiO$_2$ alone is thus the end of the story when titanium does not exceed GeO$_2$ in moles. In this contact $r\approx27$, and within the listed phases the final oxide is TiO. The total change per mole of GeO$_2$ is then $-390-110=-500$ kJ/mol. The surplus of titanium changes the product and makes the loss of GeO$_2$ more favourable. Numerical minimization with TiO included gives the same two results: 1 mol of TiO$_2$ for $r=1$, and 2 mol of TiO for the real supply.

The list of phases leaves out oxygen dissolved in titanium metal. Titanium can hold roughly 30 atomic per cent of oxygen in solution, and here 2 mol of O atoms meet 27 mol of Ti, about 7 per cent. At equilibrium the oxygen may therefore end up dissolved in the metal, with no separate oxide at all.

Another omission could restore TiO$_2$. The germanium below the interlayer can bind titanium in germanides. If they bind it by more than 110 kJ per mole of Ti relative to the metal, the step from TiO$_2$ to TiO is no longer favourable. To protect GeO$_2$ in the same way, the binding would have to exceed 390 kJ per mole of Ti. There is thus a wide range of binding strengths in which TiO$_2$ is kept while GeO$_2$ is still lost.

## Part (c): what the number can bear

**Thin, disordered films.** The formation data describe bulk solids, and a 1 nm film is not one. To see how much room the sign has, take several neglected terms at rough, assumed sizes and with the sign that protects GeO$_2$.

- GeO$_2$ may be in a more stable crystal form than the one the data describe: 20 kJ/mol.
- The TiO$_2$ may form disordered, and so less stable: 50 kJ/mol. The same for the germanium: 10 kJ/mol.
- The volume changes by $19.0+13.7-10.6-29.1=-7.0$ cm$^3$/mol. With the GeO$_2$ density used here, which is that of a glassy film, the material shrinks, so a tension opposes the reaction. At 1 GPa the cost is $10^9\ \text{Pa}\times7.0\times10^{-6}\ \text{m}^3/\text{mol}=7.0$ kJ/mol. Compression would help the reaction instead. For a dense crystalline form of GeO$_2$ the volume change can have the opposite sign, which exchanges the roles of tension and compression but leaves the cost at a similar size.
- The new interfaces may cost more than the old ones. Suppose the net increase is $\gamma=3$ J/m$^2$. The film holds $n=d/V=10^{-9}/(29.1\times10^{-6})=3.44\times10^{-5}$ mol/m$^2$, so the cost is $\gamma/n\approx87$ kJ/mol.

The sum is $20+50+10+7+87=174$ kJ/mol. Even if all these terms act together, the reaction to TiO$_2$ keeps $-390+174=-216$ kJ/mol. The sign survives the terms listed, though the magnitude might be nearly halved. The list is not complete. If the surrounding layers keep the film from shrinking, the elastic energy could add several tens of kJ/mol or more, and titanium already bound in a germanide would lower the driving force by its binding energy. The remaining 216 kJ/mol is the margin available for such terms.

The interface term is the one that grows as the film is thinned, because $n$ is proportional to $d$. Acting alone, it would cancel the driving force when $\gamma=|\Delta_rG|\,d/V$, that is at

$$
d=\frac{\gamma V}{|\Delta_rG|}=\frac{3\times29.1\times10^{-6}}{390\times10^{3}}\ \text{m}\approx0.22\ \text{nm}.
$$

This is about the length of a chemical bond. A film so thin has no bulk interior, and bulk free energies no longer describe it. The estimate marks the limit of the model and is not a recipe for a stable film.

**Time.** A negative $\Delta_rG$ permits the reaction and gives no rate. For a scale, suppose that reduction waits for one thermally activated event with barrier $E$ and attempt rate $\nu=10^{13}$ s$^{-1}$, a rough value typical of atomic vibrations. The event rate is $k=\nu e^{-E/k_BT}$, the chance that nothing has happened by time $t$ is $e^{-kt}$, and the mean waiting time is

$$
\tau=\int_0^\infty e^{-kt}\,dt=\frac1k=\frac{1}{\nu}\,e^{E/k_BT}
\quad\Longrightarrow\quad
E=k_BT\ln(\nu\tau).
$$

At 300 K a mean wait of one hour needs $E\approx0.99$ eV, and ten years needs 1.28 eV. The logarithm makes these two very different times lie only 0.3 eV apart. With the same barrier of 1.28 eV and the same $\nu$, the mean wait at 700 K is about $1.6\times10^{-4}$ s. A single step held up for years by such a barrier at room temperature would not be held up in an anneal.

This is a scale for a single event. To consume the whole layer, many atoms must move, and once a product layer separates the reactants, titanium or oxygen must cross it. Total conversion can therefore take much longer than one event. None of the barriers follows from the formation free energies, so these data leave open whether a given film is lost in seconds, partly converted, or kept for years.

**The real contact.** An insulator of about 1 nm under a metal such as titanium is a realistic structure for contacts to n-type germanium, and the layer thicknesses here are of that order. The free energies and densities are rough values for the real substances. A deposited GeO$_2$ film is normally amorphous and may depart from the ideal composition, which breaks the assumption of pure bulk crystals. Disorder in the GeO$_2$ raises its free energy and so favours reduction; the opposing terms listed above, at their assumed sizes, do not change the sign. The assumption of a closed contact matters more for the products: oxygen entering from outside could oxidize the titanium, and with enough of it the germanium as well. An anneal can also open a loss route that needs no titanium: germanium and GeO$_2$ can react to form GeO gas, which is not in the list of phases and removes oxide wherever it can escape.

The answer to (c) is therefore conditional. GeO$_2$ touching titanium is at best preserved by slow kinetics, and its presence after deposition or annealing has to be established by measurement. If it has been reduced, its place is taken by the freed germanium, as the element or bound to titanium in a germanide, together with a titanium oxide, or with no separate oxide if the oxygen has dissolved in the titanium. In that case a contact model that assumes 1.0 nm of GeO$_2$ describes the wrong structure. The values used here are collected in the numerical output below.

## Values computed for the example and the checks

```
INPUTS (rough)
formation free energy GeO2: -500 kJ/mol
formation free energy TiO2: -890 kJ/mol
formation free energy TiO: -500 kJ/mol
formation free energy NiO: -210 kJ/mol
standard entropy Ti: 31 J/(mol K)
standard entropy Ge: 31 J/(mol K)
standard entropy GeO2: 55 J/(mol K)
standard entropy TiO2: 50 J/(mol K)
Ti: density 4.5 g/cm3, molar volume 10.6 cm3/mol
Ge: density 5.3 g/cm3, molar volume 13.7 cm3/mol
GeO2: density 3.6 g/cm3, molar volume 29.1 cm3/mol
TiO2: density 4.2 g/cm3, molar volume 19.0 cm3/mol
assumed heat-capacity change: 10 J/(mol K)
layers: GeO2 1.0 nm, Ti 10.0 nm
REACTION
reaction free energy at 298.15 K: -390.0 kJ/mol
reaction entropy: -5.0 J/(mol K)
shift from 298.15 K to 300 K: 0.0093 kJ/mol
reaction free energy at 300 K: -390.0 kJ/mol
same per GeO2 unit: -4.04 eV
RT at 300 K: 2.494 kJ/mol
at 700 K, entropy term only: -388.0 kJ/mol
heat-capacity term at 700 K: -2.0 kJ/mol
log10 K at 300 K: 67.9
log10(p_O2/bar) Ge/GeO2: -87.1
log10(p_O2/bar) Ti/TiO2: -155.0
nickel control, 2Ni + GeO2 -> 2NiO + Ge: 80 kJ/mol
GeO2 left at minimum with nickel: 1.00 of 1 mol
CONTACT
Ti needed: 0.37 nm
TiO2 formed: 0.65 nm; Ge formed: 0.47 nm
moles of Ti per mole of GeO2 in contact: 27.3
TiO2 + Ti -> 2TiO: -110 kJ/mol
equal moles: TiO2 1.00, TiO -0.00 mol
real supply: TiO2 0.00, TiO 2.00 mol
free-energy change, real supply: -500 kJ/mol GeO2
NEGLECTED TERMS (adverse sign)
GeO2 polymorph 20, disordered TiO2 50, disordered Ge 10 kJ/mol
reaction volume change: -7.0 cm3/mol
stress term at 1 GPa: 7.0 kJ/mol
GeO2 per area: 3.44e-05 mol/m2
interface term for 3 J/m2: 87 kJ/mol
sum: 174 kJ/mol; reaction with sum: -216 kJ/mol
energy released per area: 13.4 J/m2
GeO2 thickness where interface term alone cancels: 0.22 nm
KINETIC SCALE
attempt rate: 1e+13 1/s
barrier for 1 hour at 300 K: 0.99 eV
barrier for 10 years at 300 K: 1.28 eV
mean time over the 10-year barrier at 700 K: 1.6e-04 s
```
